**Slow sheath waveforms from an inverse ion energy distribution**

The program builds the sheath voltage V(t) = Q(u(t)) − Te/2, where Q is the inverse cumulative ion energy distribution, Te the electron temperature in volts, and u(t) = 1 − |1 − 2t/T| over a period T. It asserts that the time fractions of the waveform agree with quadrature of the target density, and that the quantile routine correctly inverts a target with a discrete energy and a gap. It also asserts the slew formula, the Child potential against Poisson's equation, and the electron-return fraction. Ion orbits in a moving sheath test the formulas for energy lag and wall-flux modulation: on a 5 V/µs ramp at 100 V, the lag time is 60.50 ns from orbits and 60.48 ns from the formula. For the argon example at T = 10 µs, the mean quantile error in the prescribed Child potential is 0.046 eV for the symmetric waveform and 1.036 eV for a sawtooth. The program leaves out the response of the ion space charge to the changing voltage, which raises the symmetric error to about 0.25 eV and changes the sawtooth error little. Doubling the period gives observed error orders in 1/T of 1.85 and 0.94; the first is limited by the finite ion sample and time step, and is nearer 1.9 when these are refined. The orbits use a quasi-static, collisionless Child sheath; the output separately estimates that 6.3% of ions would collide in the thickest Child sheath.

## Verification by program

```python
# Result under test: a slow sheath voltage V(t) = Q(u(t)) - Te/2 produces the
# ion energy distribution whose inverse cumulative distribution is Q.
# u(t) = 1 - |1 - 2 t/T| (symmetric) or t/T (sawtooth); T is the period.
# Energies are in eV, voltages and Te in V, all other internal units are SI.
# Ions pass a fixed upstream plane at constant flux n_s*u_B (u_B: Bohm speed).
# The sheath has a quasi-static Child potential and a moving edge at height s.
# Lag theta: wall energy = V + Te/2 - (dV/dt)*theta, theta = 3s/(2(v_w+u_B)).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid

q_e, m_e, eps0 = const.e, const.m_e, const.epsilon_0
ion_mass = 39.948 * const.atomic_mass
Te = 3.0
edge_density = 2.0e16
period = 10.0e-6
pressure_mTorr = 2.0
gas_temperature = 400.0
cross_section = 1.0e-18
oxide_thickness = 1.0e-6
oxide_permittivity = 3.9

bohm_speed = np.sqrt(q_e * Te / ion_mass)
debye_length = np.sqrt(eps0 * Te / (q_e * edge_density))
child_k = np.sqrt(2) / 3 * debye_length * (2 / Te) ** 0.75

# Target distribution
E_low, E_high = 50.0, 150.0
background = 0.40
peaks = [(0.25, 70.0, 20.0), (0.35, 130.0, 20.0)]


def density(energy):
    energy = np.asarray(energy, dtype=float)
    total = np.full_like(energy, background / (E_high - E_low))
    for weight, centre, half_width in peaks:
        z = (energy - centre) / half_width
        total += np.where(np.abs(z) < 1,
                          weight * (1 + np.cos(np.pi * z)) / (2 * half_width), 0)
    return total


energy_grid = np.linspace(E_low, E_high, 4001)
cdf_grid = cumulative_trapezoid(density(energy_grid), energy_grid, initial=0)
raw_norm = cdf_grid[-1]
cdf_grid /= raw_norm
assert abs(raw_norm - 1) < 1e-5


def target_cdf(energy):
    return np.interp(energy, energy_grid, cdf_grid)


def quantile(cdf, u, low, high):
    """Smallest energy with cdf >= u, by bisection."""
    u = np.asarray(u, dtype=float)
    a, b = np.full_like(u, low), np.full_like(u, high)
    for _ in range(50):
        middle = 0.5 * (a + b)
        enough = cdf(middle) >= u
        b = np.where(enough, middle, b)
        a = np.where(enough, a, middle)
    return b


def child_edge(voltage):
    return child_k * voltage ** 0.75


def transit_time(voltage):
    v0 = np.sqrt(2 * q_e * voltage / ion_mass)
    a = bohm_speed / v0
    integral = quad(lambda w: 3 * w**2 / np.sqrt(a**2 + w**4), 0, 1,
                    points=[np.sqrt(a)], epsabs=1e-11, epsrel=1e-11)[0]
    return child_edge(voltage) / v0 * integral


def energy_lag_time(voltage):
    wall_speed = np.sqrt(2 * q_e * voltage / ion_mass + bohm_speed**2)
    return 1.5 * child_edge(voltage) / (wall_speed + bohm_speed)


def fly_ions(edge_of_time, start_times, start_height, dt):
    """Orbits to the wall at height 0; returns arrival times and energies."""
    t = np.array(start_times, dtype=float)
    height = np.full_like(t, start_height)
    speed = np.full_like(t, bohm_speed)
    pull = 4 / 3 * q_e / ion_mass * child_k ** (-4 / 3)
    acc = pull * np.cbrt(np.maximum(edge_of_time(t) - height, 0))
    arrival, energy = np.zeros_like(t), np.zeros_like(t)
    waiting = np.ones(t.size, dtype=bool)
    while waiting.any():
        half_speed = speed + 0.5 * dt * acc
        new_height = height - dt * half_speed
        new_acc = pull * np.cbrt(
            np.maximum(edge_of_time(t + dt) - new_height, 0))
        hit = waiting & (new_height <= 0)
        if hit.any():
            mean_acc = 0.5 * (acc[hit] + new_acc[hit])
            v_wall = np.sqrt(speed[hit]**2 + 2 * mean_acc * height[hit])
            arrival[hit] = t[hit] + 2 * height[hit] / (speed[hit] + v_wall)
            energy[hit] = 0.5 * ion_mass * v_wall**2 / q_e
            waiting[hit] = False
        speed = half_speed + 0.5 * dt * new_acc
        height, acc, t = new_height, new_acc, t + dt
    return arrival, energy


# Time fractions of the waveform against direct quadrature of the density
phase_grid = np.linspace(0, 1, 8001)
energy_sym = quantile(target_cdf, 1 - np.abs(1 - 2 * phase_grid), E_low, E_high)
energy_saw = quantile(target_cdf, phase_grid, E_low, E_high)
sample_phase = (np.arange(200000) + 0.5) / 200000
sample_energy = np.interp(sample_phase, phase_grid, energy_sym)
for level in (60.0, 75.0, 100.0, 122.0, 141.0):
    wanted = quad(density, E_low, level, points=[min(90.0, level - 1)])[0]
    assert abs(np.mean(sample_energy <= level) - wanted) < 2e-4


# Discrete energy (weight 0.4 at 60 eV), a gap, then a uniform part
def mixed_cdf(energy):
    return (0.4 * (energy >= 60.0)
            + 0.6 * np.clip((energy - 100.0) / 40.0, 0, 1))


mixed = quantile(mixed_cdf, (np.arange(20000) + 0.5) / 20000, 0.0, 200.0)
assert abs(np.mean(np.abs(mixed - 60) < 1e-6) - 0.4) < 1e-4
assert not np.any((mixed > 60.001) & (mixed < 99.999))
assert abs(np.mean(mixed <= 120) - 0.7) < 2e-4

# Slew formula against finite differences of the waveform
for level in (62.0, 100.0, 137.0):
    centre_phase = target_cdf(level) / 2
    step = 2.5e-4
    pair = quantile(target_cdf, 2 * np.array([centre_phase - step,
                                              centre_phase + step]),
                    E_low, E_high)
    measured_slew = (pair[1] - pair[0]) / (2 * step * period)
    assert abs(measured_slew * period * density(level) / 2 - 1) < 0.01

# Child potential against Poisson's equation
V_test = 100.0
s_test = child_edge(V_test)
x_test, dx = 0.4 * s_test, 1e-3 * s_test
drop = lambda x: V_test * (x / s_test) ** (4 / 3)
curvature = (drop(x_test + dx) - 2 * drop(x_test) + drop(x_test - dx)) / dx**2
ion_density = (edge_density * bohm_speed
               / np.sqrt(2 * q_e * drop(x_test) / ion_mass))
assert abs(curvature * eps0 / (q_e * ion_density) - 1) < 1e-4

# Constant voltage: energy must include the entry energy Te/2
_, static_energy = fly_ions(lambda t: np.full_like(t, s_test),
                            np.linspace(0, 1e-9, 7), 1.2 * s_test, 4e-10)
static_error = np.max(np.abs(static_energy - V_test - Te / 2))
assert static_error < 0.03

# Linear ramps: energy lag and wall-flux change, from orbits
tau_test = transit_time(V_test)
starts = -(0.2 * s_test / bohm_speed + tau_test) + np.array([-1e-7, 1e-7])
slope = 5.0e6
lags, flux_changes = [], []
for signed_slope in (slope, -slope):
    ramp_edge = lambda t, k=signed_slope: child_edge(V_test + k * t)
    t_hit, E_hit = fly_ions(ramp_edge, starts, 1.2 * s_test, 1e-10)
    lags.append(np.mean((V_test + signed_slope * t_hit + Te / 2 - E_hit)
                        / signed_slope))
    flux_changes.append((starts[1] - starts[0]) / (t_hit[1] - t_hit[0]) - 1)
lag_measured = np.mean(lags)
lag_formula = energy_lag_time(V_test)
flux_measured = 0.5 * (flux_changes[0] - flux_changes[1])
dtau_dV = (transit_time(V_test + 1) - transit_time(V_test - 1)) / 2
ds_dV = (child_edge(V_test + 1) - child_edge(V_test - 1)) / 2
flux_formula = slope * (ds_dV / bohm_speed - dtau_dV)
assert abs(lag_measured / lag_formula - 1) < 0.03
assert abs(flux_measured / flux_formula - 1) < 0.05

# Whole distribution from ion orbits, for two waveforms and two periods
ion_count = 12000
ranks = (np.arange(ion_count) + 0.5) / ion_count
target_sorted = quantile(target_cdf, ranks, E_low, E_high)


def spectrum(energy_table, T):
    edge_table = child_edge(energy_table - Te / 2)
    edge = lambda t: np.interp((t / T) % 1.0, phase_grid, edge_table)
    _, energies = fly_ions(edge, ranks * T, 1.001 * edge_table.max(), 4e-10)
    energies.sort()
    return energies, np.mean(np.abs(energies - target_sorted))


sym_energies, sym_error = spectrum(energy_sym, period)
_, sym_error_long = spectrum(energy_sym, 2 * period)
_, saw_error = spectrum(energy_saw, period)
_, saw_error_long = spectrum(energy_saw, 2 * period)
sym_order = np.log2(sym_error / sym_error_long)
saw_order = np.log2(saw_error / saw_error_long)

# Electron return needed when no dc current can flow
electron_flux_speed = np.sqrt(q_e * Te / m_e) * quad(
    lambda z: z * np.exp(-z**2 / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
collapse_fraction = bohm_speed / electron_flux_speed
assert abs(collapse_fraction / np.sqrt(2 * np.pi * m_e / ion_mass) - 1) < 1e-6

# Sizes of neglected effects
V_min, V_max = E_low - Te / 2, E_high - Te / 2
s_min, s_max = child_edge(V_min), child_edge(V_max)
pressure = pressure_mTorr * 1e-3 * const.torr
free_path = const.k * gas_temperature / (pressure * cross_section)
collision_fraction = 1 - np.exp(-s_max / free_path)
edge_sym = child_edge(energy_sym - Te / 2)
edge_ratio = (np.max(np.abs(np.diff(edge_sym)))
              / (phase_grid[1] * period * bohm_speed))
full_layer = debye_length * quad(
    lambda h: 1 / np.sqrt(2 * (np.sqrt(1 + 2 * h) + np.exp(-h) - 2)),
    1, V_max / Te)[0]
child_layer = s_max * (1 - (Te / V_max) ** 0.75)
ion_current = q_e * edge_density * bohm_speed
oxide_drift = (ion_current * period * oxide_thickness
               / (eps0 * oxide_permittivity))
electron_ratio = np.exp(-V_min / Te) / collapse_fraction
gap_density = float(density(100.0))
gap_slew = 2 / (period * gap_density)
gap_lag = gap_slew * energy_lag_time(100.0 - Te / 2)
allowed_lag = 2.0
period_needed = period * gap_lag / allowed_lag

print(f"edge density {edge_density*1e-6:.1e} cm^-3, Te {Te:.1f} eV")
print(f"pressure {pressure_mTorr:.1f} mTorr, gas {gas_temperature:.0f} K")
print(f"period {period*1e6:.1f} us, frequency {1e-3/period:.0f} kHz")
print(f"Bohm speed {bohm_speed*1e-3:.3f} km/s")
print(f"Debye length {debye_length*1e6:.1f} um")
print(f"ion current density {ion_current*0.1:.3f} mA/cm2")
print(f"sheath voltage range {V_min:.1f} to {V_max:.1f} V")
print(f"sheath thickness range {s_min*1e3:.3f} to {s_max*1e3:.3f} mm")
print(f"transit time at lowest V {transit_time(V_min)*1e9:.1f} ns")
print(f"transit time at highest V {transit_time(V_max)*1e9:.1f} ns")
print("waveform, first half (second half is its mirror):")
for time_us in np.linspace(0, period * 5e5, 11):
    volt = np.interp(time_us * 1e-6 / period, phase_grid, energy_sym) - Te / 2
    print(f"  t {time_us:.1f} us: V {volt:.2f} V")
print(f"target density at 100 eV {gap_density:.4f} per eV")
print(f"slew at 100 eV {gap_slew*1e-6:.1f} V/us")
print(f"energy lag at 100 eV {gap_lag:.2f} eV")
print(f"period for {allowed_lag:.1f} eV lag there {period_needed*1e6:.1f} us")
print(f"ramp test at {V_test:.0f} V, slope {slope*1e-6:.1f} V/us:")
print(f"  lag time: orbits {lag_measured*1e9:.2f}, "
      f"formula {lag_formula*1e9:.2f} ns")
print(f"  flux change: orbits {flux_measured*100:.3f}, "
      f"formula {flux_formula*100:.3f} %")
print(f"static orbit energy error {static_error:.4f} eV")
print("ion fractions, target and orbits:")
bin_errors = []
for left in range(50, 150, 20):
    right = left + 20
    wanted = quad(density, left, right)[0]
    lower = -np.inf if left == 50 else left
    upper = np.inf if right == 150 else right
    found = np.mean((sym_energies > lower) & (sym_energies <= upper))
    bin_errors.append(abs(found - wanted))
    print(f"  {left}-{right} eV: {wanted:.4f}, {found:.4f}")
print("mean quantile error at T and 2T, and order in 1/T:")
print(f"  symmetric {sym_error:.3f}, {sym_error_long:.3f} eV; {sym_order:.2f}")
print(f"  sawtooth {saw_error:.3f}, {saw_error_long:.3f} eV; {saw_order:.2f}")
print("neglected effects:")
print(f"  rough cross section {cross_section*1e4:.1e} cm2")
print(f"  ion mean free path {free_path*1e3:.1f} mm")
print(f"  ions colliding in thickest Child sheath {collision_fraction*100:.1f} %")
print(f"  largest Child edge speed / Bohm speed {edge_ratio:.3f}")
print(f"  layer from Te drop to wall, Child {child_layer*1e3:.3f} mm")
print(f"  same layer with electrons and ion entry speed {full_layer*1e3:.3f} mm")
print(f"  electron/ion current at lowest V {electron_ratio:.1e}")
print(f"  collapse time fraction if dc blocked {collapse_fraction*100:.2f} %")
print(f"  collapse time per period {collapse_fraction*period*1e9:.1f} ns")
print(f"  oxide {oxide_thickness*1e6:.1f} um, "
      f"relative permittivity {oxide_permittivity:.1f}")
print(f"  oxide charging per period {oxide_drift:.2f} V")

assert max(bin_errors) < 0.015
assert sym_error < 0.5 and sym_error < 0.5 * saw_error
assert sym_order > 1.5
assert 0.75 < saw_order < 1.25
assert edge_ratio < 1
print("tests ok")
```

Output:

```
edge density 2.0e+10 cm^-3, Te 3.0 eV
pressure 2.0 mTorr, gas 400 K
period 10.0 us, frequency 100 kHz
Bohm speed 2.692 km/s
Debye length 91.0 um
ion current density 0.863 mA/cm2
sheath voltage range 48.5 to 148.5 V
sheath thickness range 0.582 to 1.347 mm
transit time at lowest V 74.1 ns
transit time at highest V 110.6 ns
waveform, first half (second half is its mirror):
  t 0.0 us: V 48.50 V
  t 0.5 us: V 61.67 V
  t 1.0 us: V 68.20 V
  t 1.5 us: V 74.59 V
  t 2.0 us: V 86.09 V
  t 2.5 us: V 110.88 V
  t 3.0 us: V 121.13 V
  t 3.5 us: V 126.39 V
  t 4.0 us: V 131.09 V
  t 4.5 us: V 136.50 V
  t 5.0 us: V 148.50 V
target density at 100 eV 0.0040 per eV
slew at 100 eV 50.0 V/us
energy lag at 100 eV 3.01 eV
period for 2.0 eV lag there 15.0 us
ramp test at 100 V, slope 5.0 V/us:
  lag time: orbits 60.50, formula 60.48 ns
  flux change: orbits 1.226, formula 1.225 %
static orbit energy error 0.0031 eV
ion fractions, target and orbits:
  50-70 eV: 0.2050, 0.2048
  70-90 eV: 0.2050, 0.2044
  90-110 eV: 0.0800, 0.0801
  110-130 eV: 0.2550, 0.2555
  130-150 eV: 0.2550, 0.2552
mean quantile error at T and 2T, and order in 1/T:
  symmetric 0.046, 0.013 eV; 1.85
  sawtooth 1.036, 0.540 eV; 0.94
neglected effects:
  rough cross section 1.0e-14 cm2
  ion mean free path 20.7 mm
  ions colliding in thickest Child sheath 6.3 %
  largest Child edge speed / Bohm speed 0.167
  layer from Te drop to wall, Child 1.275 mm
  same layer with electrons and ion entry speed 1.700 mm
  electron/ion current at lowest V 1.0e-05
  collapse time fraction if dc blocked 0.93 %
  collapse time per period 92.9 ns
  oxide 1.0 um, relative permittivity 3.9
  oxide charging per period 2.50 V
tests ok
```
